**Clebsch-Gordan coefficients from 3j symbols: projection and phase**

The program tests the relation $\langle j_1m_1\,j_2m_2|JM\rangle=(-1)^{j_1-j_2+M}\sqrt{2J+1}\begin{pmatrix}j_1&j_2&J\\m_1&m_2&-M\end{pmatrix}$. Here $j_1,j_2$ are the coupled angular momenta, $J$ is their total, and $m_1,m_2,M$ are the projections. The coefficients are built from highest-weight states and lowering operators, and the 3j symbols from the rotation-invariant state of three angular momenta; the latter are also compared with SymPy's 3j function. For all 46 triples with $j_1,j_2$ from 1/2 to 2, the program asserts the relation, the column-permutation rules, the sign alternation along edges and the reversal of $J_+$ matrix elements when the phase is omitted. It also asserts that the naive rule, with $+M$ and no phase, reproduces a nonzero coefficient in this range only when $M=0$ and $j_1-j_2$ is even. The output shows that this happens for 51 of 475 nonzero coefficients, while 400 become zero and 24 have the wrong sign. For a p electron with $J=1/2$, omitting only the phase turns $\langle J_x\rangle$ from $+0.5\,\hbar$ to $-0.5\,\hbar$ in an equal superposition of $M=\pm1/2$.

## Numerical check

```python
"""Clebsch-Gordan (CG) coefficients and Wigner 3j symbols.

Result under test:
  <j1 m1 j2 m2|J M> = (-1)^(j1-j2+M) sqrt(2J+1) (j1 j2 J; m1 m2 -M)
The naive rule sqrt(2J+1) (j1 j2 J; m1 m2 M) is tested against it.
j1, j2: coupled angular momenta; J: their total; m1, m2, M: projections.
Arguments named t... hold twice an angular momentum, hence are integers.
Array index k along an axis stands for the projection m = j - k.
CG: highest-weight vector plus lowering. 3j: null vector of three spins.
Angular momenta are in units of hbar.
"""
from functools import lru_cache
import numpy as np
from sympy import Rational
from sympy.physics.wigner import wigner_3j

TOL = 1e-9


def parity(twice_exponent):
    """(-1)^n for n = twice_exponent/2, which must be an integer."""
    assert twice_exponent % 2 == 0
    return 1 if (twice_exponent // 2) % 2 == 0 else -1


def spin_matrices(tj):
    j = tj / 2
    m = j - np.arange(tj + 1)
    raising = np.diag(np.sqrt(j*(j + 1) - m[1:]*(m[1:] + 1)), 1)
    return np.diag(m), raising


def total_matrices(*spins):
    dims = [t + 1 for t in spins]
    size = int(np.prod(dims))
    jz, jp = np.zeros((size, size)), np.zeros((size, size))
    for k, t in enumerate(spins):
        left = np.eye(int(np.prod(dims[:k])))
        right = np.eye(int(np.prod(dims[k + 1:])))
        z, p = spin_matrices(t)
        jz += np.kron(np.kron(left, z), right)
        jp += np.kron(np.kron(left, p), right)
    return jz, jp


def unique_null_vector(jz, jp, m):
    """The one vector with Jz = m that J+ annihilates."""
    shifted = jz - m*np.eye(len(jz))
    values, vectors = np.linalg.eigh(jp.T @ jp + shifted @ shifted)
    assert abs(values[0]) < TOL
    assert len(values) == 1 or values[1] > 1e-4
    return vectors[:, 0]


@lru_cache(maxsize=None)
def cg_table(t1, t2, tJ):
    jz, jp = total_matrices(t1, t2)
    J = tJ / 2
    v = unique_null_vector(jz, jp, J)
    stretched = v.reshape(t1 + 1, t2 + 1)[0, (t2 - tJ + t1)//2]
    assert abs(stretched) > TOL
    v = v*np.sign(stretched)
    columns = [v]
    for k in range(tJ):
        M = J - k
        v = jp.T @ v / np.sqrt(J*(J + 1) - M*(M - 1))
        columns.append(v)
    return np.array(columns).T.reshape(t1 + 1, t2 + 1, tJ + 1)


@lru_cache(maxsize=None)
def three_j_table(t1, t2, t3):
    jz, jp = total_matrices(t1, t2, t3)
    w = unique_null_vector(jz, jp, 0).reshape(t1 + 1, t2 + 1, t3 + 1)
    reference = w[0, (t2 - t3 + t1)//2, t3]
    assert abs(reference) > TOL
    return w*np.sign(reference)*parity(t1 - t2 + t3)


def racah_table(t1, t2, t3):
    table = np.zeros((t1 + 1, t2 + 1, t3 + 1))
    for a in range(t1 + 1):
        for b in range(t2 + 1):
            n1, n2 = t1 - 2*a, t2 - 2*b
            n3 = -n1 - n2
            if abs(n3) <= t3:
                args = [Rational(n, 2) for n in (t1, t2, t3, n1, n2, n3)]
                table[a, b, (t3 - n3)//2] = float(wigner_3j(*args))
    return table


def phases(t1, t2, tJ):
    return np.array([parity(t1 - t2 + tJ - 2*k) for k in range(tJ + 1)])


def check_edge(section, expected_length):
    """Components on an edge are all nonzero and alternate in sign."""
    sequence = section[np.abs(section) > TOL]
    assert len(sequence) == expected_length
    assert np.all(sequence[1:]*sequence[:-1] < 0)


triples = nonzero = naive_right = naive_zero = naive_sign = spurious = 0
largest_error = 0.0
for t1 in range(1, 5):
    for t2 in range(1, 5):
        for tJ in range(abs(t1 - t2), t1 + t2 + 1, 2):
            triples += 1
            cg = cg_table(t1, t2, tJ)
            w = three_j_table(t1, t2, tJ)
            assert np.allclose(w, racah_table(t1, t2, tJ), atol=TOL)

            no_phase = np.sqrt(tJ + 1)*w[:, :, ::-1]
            correct = no_phase*phases(t1, t2, tJ)
            error = np.max(np.abs(cg - correct))
            largest_error = max(largest_error, error)
            assert error < TOL

            cyclic = three_j_table(t2, tJ, t1).transpose(2, 0, 1)
            swapped = three_j_table(t2, t1, tJ).transpose(1, 0, 2)
            assert np.allclose(w, cyclic, atol=TOL)
            assert np.allclose(swapped, parity(t1 + t2 + tJ)*w, atol=TOL)

            total = t1 + t2 + tJ
            check_edge(w[0], (total - 2*t1)//2 + 1)
            check_edge(w[:, -1, :], (total - 2*t2)//2 + 1)
            check_edge(w[:, :, -1], (total - 2*tJ)//2 + 1)

            # Without the phase, every J+ matrix element changes sign.
            states = no_phase.reshape(-1, tJ + 1)
            jp = total_matrices(t1, t2)[1]
            expected = -spin_matrices(tJ)[1]
            assert np.allclose(states.T @ jp @ states, expected, atol=TOL)

            naive = np.sqrt(tJ + 1)*w
            for (a, b, k), value in np.ndenumerate(cg):
                guess = naive[a, b, k]
                tM = tJ - 2*k
                if abs(value) > TOL:
                    nonzero += 1
                    right = abs(guess - value) < TOL
                    predicted = tM == 0 and (t1 - t2) % 4 == 0
                    assert right == predicted
                    naive_right += right
                    if tM != 0:
                        assert abs(guess) < TOL
                        naive_zero += 1
                    elif not right:
                        assert abs(guess + value) < TOL
                        naive_sign += 1
                elif abs(guess) > TOL:
                    assert tM != 0 and t1 + t2 - 2*a - 2*b == -tM
                    spurious += 1
assert nonzero == naive_right + naive_zero + naive_sign

for tJ in range(0, 7):
    singlet = cg_table(tJ, tJ, 0)[:, :, 0]
    for k in range(tJ + 1):
        expected = (-1)**k / np.sqrt(tJ + 1)
        assert abs(singlet[k, tJ - k] - expected) < TOL


def show(x):
    return f"{round(float(x), 6) + 0.0:+.6f}"


print("Scan: j1, j2 = 1/2 to 2, every allowed J")
print("(j1,j2,J) triples tested:", triples)
print(f"largest error of the correct relation: {largest_error:.1e}")
print("nonzero CG coefficients:", nonzero)
print("  naive rule right:", naive_right)
print("  naive rule gives zero:", naive_zero)
print("  naive rule gives the wrong sign:", naive_sign)
print("vanishing CG, but naive value nonzero:", spurious)

# One p electron: l = 1 first, s = 1/2 second, J = 1/2.
cg = cg_table(2, 1, 1)
w = three_j_table(2, 1, 1)
phase = phases(2, 1, 1)
no_phase = np.sqrt(2)*w[:, :, ::-1]
naive = np.sqrt(2)*w
assert abs(cg[0, 1, 0] - np.sqrt(2/3)) < TOL
assert abs(cg[1, 0, 0] + np.sqrt(1/3)) < TOL
print("p electron, l=1, s=1/2, J=1/2 (dimensionless coefficients)")
print(f"sqrt(2J+1) = {np.sqrt(2):.6f}")
print("  M    ml   ms    CG        3j(-M)    phase  naive")
for k in range(2):
    for a in range(3):
        for b in range(2):
            M, ml, ms = 0.5 - k, 1 - a, 0.5 - b
            if ml + ms == M:
                print(f"{M:+.1f}  {ml:+d}  {ms:+.1f}  {show(cg[a, b, k])}"
                      f" {show(w[a, b, 1 - k])}  {phase[k]:+d}"
                      f"    {show(naive[a, b, k])}")


def norm_on_allowed_pairs(table, k):
    """Squared norm using only the pairs with ml + ms = M."""
    return sum(table[a, b, k]**2 for a in range(3) for b in range(2)
               if (1 - a) + (0.5 - b) == 0.5 - k)


norm_correct = norm_on_allowed_pairs(cg, 0)
norm_naive = norm_on_allowed_pairs(naive, 0)
assert abs(norm_correct - 1) < TOL and abs(norm_naive) < TOL
print("M=+1/2, squared norm over pairs with ml+ms=M:")
print("  correct:", show(norm_correct), " naive:", show(norm_naive))
up_correct = np.sum(cg[:, 0, 0]**2)
up_no_phase = np.sum(no_phase[:, 0, 0]**2)
assert abs(up_correct - up_no_phase) < TOL
print("M=+1/2, probability of spin up:")
print("  correct:", show(up_correct), " phase omitted:", show(up_no_phase))

l_plus, s_plus = spin_matrices(2)[1], spin_matrices(1)[1]
lx = np.kron((l_plus + l_plus.T)/2, np.eye(2))
sx = np.kron(np.eye(3), (s_plus + s_plus.T)/2)
good = cg.reshape(6, 2) @ np.ones(2)/np.sqrt(2)
bad = no_phase.reshape(6, 2) @ np.ones(2)/np.sqrt(2)
print("State (|M=+1/2> + |M=-1/2>)/sqrt(2), values in hbar:")
for name, operator, expected in (("Jx", lx + sx, 1/2),
                                 ("Lx", lx, 2/3), ("Sx", sx, -1/6)):
    value, wrong = good @ operator @ good, bad @ operator @ bad
    assert abs(value - expected) < TOL and abs(wrong + expected) < TOL
    print(f"  <{name}> correct: {show(value)}  phase omitted: {show(wrong)}")

print("Integer-spin cases (dimensionless):")
cases = (("<1 0 1 0|2 0>", (2, 2, 4), (1, 1, 2)),
         ("<1 0 2 0|1 0>", (2, 4, 2), (1, 2, 1)),
         ("<1 1 1 0|2 -1>", (2, 2, 4), (0, 1, 3)))
for label, spins, index in cases:
    value = cg_table(*spins)[index]
    guess = np.sqrt(spins[2] + 1)*three_j_table(*spins)[index]
    print(f"  {label}: CG {show(value)}  naive {show(guess)}")

print("every check passed")
```

Running it gives:

```
Scan: j1, j2 = 1/2 to 2, every allowed J
(j1,j2,J) triples tested: 46
largest error of the correct relation: 9.9e-15
nonzero CG coefficients: 475
  naive rule right: 51
  naive rule gives zero: 400
  naive rule gives the wrong sign: 24
vanishing CG, but naive value nonzero: 400
p electron, l=1, s=1/2, J=1/2 (dimensionless coefficients)
sqrt(2J+1) = 1.414214
  M    ml   ms    CG        3j(-M)    phase  naive
+0.5  +1  -0.5  +0.816497 -0.577350  -1    +0.000000
+0.5  +0  +0.5  -0.577350 +0.408248  -1    +0.000000
-0.5  +0  -0.5  +0.577350 +0.408248  +1    +0.000000
-0.5  -1  +0.5  -0.816497 -0.577350  +1    +0.000000
M=+1/2, squared norm over pairs with ml+ms=M:
  correct: +1.000000  naive: +0.000000
M=+1/2, probability of spin up:
  correct: +0.333333  phase omitted: +0.333333
State (|M=+1/2> + |M=-1/2>)/sqrt(2), values in hbar:
  <Jx> correct: +0.500000  phase omitted: -0.500000
  <Lx> correct: +0.666667  phase omitted: -0.666667
  <Sx> correct: -0.166667  phase omitted: +0.166667
Integer-spin cases (dimensionless):
  <1 0 1 0|2 0>: CG +0.816497  naive +0.816497
  <1 0 2 0|1 0>: CG -0.632456  naive +0.632456
  <1 1 1 0|2 -1>: CG +0.000000  naive -0.707107
every check passed
```
